# Franz two-band and single-band tunnelling compared at midgap

## Question

I am estimating direct tunnelling through a thin amorphous Al2O3 gate insulator. The metal's Fermi level sits near the middle of the oxide gap, and I have one effective mass $m$, that of the oxide's conduction-band edge. With a parabolic band, an electron at depth $\phi$ below the conduction edge has

$$\kappa_P=\frac{\sqrt{2m\phi}}{\hbar}.$$

An exercise asks me to repeat this with the Franz two-band relation, using the same band-edge mass, and to show that the decay constant at midgap is smaller by a factor $\sqrt2$.

I am stuck on two points. The two-band model contains an interband coupling, and I don't see how to fix it so that the comparison is fair. And if the masses are the same, why do the decay constants differ at all? I would also like to know whether the $\sqrt2$ survives in an oxide whose valence band is much heavier than its conduction band.

## Answer

The mass fixes the curvature of the band at its edge. Tunnelling at midgap samples the dispersion relation half a gap away from that edge, where two models with the same curvature can disagree. The coupling is fixed by requiring the edge curvatures to agree.

Throughout, $\kappa$ is the decay constant of the wave amplitude, $\psi\sim e^{-\kappa x}$. The transmission through a thickness $d$ then falls as $e^{-S}$ with $S=2\kappa d$. I take normal incidence, elastic tunnelling and a uniform insulator.

### The two-band relation and its mass

Measure the energy $\varepsilon$ from midgap, so the band edges lie at $\pm E_g/2$. The simplest model with two mirror-image bands is

$$H=\begin{pmatrix}E_g/2 & Pk\\ Pk & -E_g/2\end{pmatrix},$$

where $P$ is a real coupling. Setting $\det(H-\varepsilon)=0$ gives

$$\left(\frac{E_g}{2}-\varepsilon\right)\left(-\frac{E_g}{2}-\varepsilon\right)-P^2k^2=0
\quad\Rightarrow\quad
\varepsilon^2=\frac{E_g^2}{4}+P^2k^2 .$$

For small $k$ the upper band is

$$\varepsilon=\frac{E_g}{2}\sqrt{1+\frac{4P^2k^2}{E_g^2}}\simeq\frac{E_g}{2}+\frac{P^2k^2}{E_g}.$$

A band of edge mass $m$ must start as $E_g/2+\hbar^2k^2/2m$. Equating the coefficients of $k^2$ gives

$$P^2=\frac{\hbar^2E_g}{2m}.$$

This answers your first point: once $m$ and $E_g$ are given, no freedom is left in $P$. The lower band has the same curvature with the opposite sign, so the hole mass is also $m$.

### Inside the gap

For $|\varepsilon|<E_g/2$ the dispersion relation requires $k^2<0$. Put $k=i\kappa$, so that $e^{ikx}=e^{-\kappa x}$ and $k^2=-\kappa^2$:

$$P^2\kappa^2=\frac{E_g^2}{4}-\varepsilon^2=\left(\frac{E_g}{2}-\varepsilon\right)\left(\frac{E_g}{2}+\varepsilon\right).$$

The first bracket is the depth $\phi$ below the conduction edge. The second is the height above the valence edge, $E_g-\phi$. Inserting $P^2$,

$$\kappa_F^2=\frac{2m}{\hbar^2E_g}\,\phi(E_g-\phi)=\frac{2m\phi}{\hbar^2}\left(1-\frac{\phi}{E_g}\right),$$

which is the Franz relation. Continuing the parabola $\varepsilon=E_g/2+\hbar^2k^2/2m$ in the same way gives $-\phi=-\hbar^2\kappa_P^2/2m$, which is your formula. Dividing the two,

$$\frac{\kappa_F}{\kappa_P}=\sqrt{1-\frac{\phi}{E_g}},
\qquad
\left.\frac{\kappa_F}{\kappa_P}\right|_{\phi=E_g/2}=\frac{1}{\sqrt2}.$$

### Why equal masses do not give equal decay

Near the conduction edge, $\phi\ll E_g$, the ratio is $1-\phi/2E_g$ to first order, and the models agree as they must. At the valence edge, $\phi\to E_g$, the two-band $\kappa_F$ returns to zero, because propagating states exist there. The parabola contains no valence band, so $\kappa_P$ keeps growing.

The two-band curve must therefore turn over. From

$$\frac{d}{d\phi}\left(\phi-\frac{\phi^2}{E_g}\right)=1-\frac{2\phi}{E_g}=0$$

the maximum lies at midgap. There $\kappa_F$ does not change to first order in energy, whereas $\kappa_P$ does. This difference matters below, when a bias is applied.

The words "same band-edge mass" are essential. Suppose instead that you fit a parabolic formula to a decay that really follows the two-band relation. The fitted mass is

$$m_{\rm fit}=\frac{\hbar^2\kappa_F^2}{2\phi}=m\left(1-\frac{\phi}{E_g}\right),$$

or $m/2$ at midgap. The models then agree at that energy by construction, and the factor $\sqrt2$ is hidden in the mass. A mass taken from a parabolic tunnelling fit should not be inserted into the Franz relation as if it were a band-edge mass.

### From decay constant to transmission

To compare transmissions, the electrodes must be specified too. At midgap, $\varepsilon=0$, replace $k$ by $-i\,d/dx$. With Pauli matrices, the two-band equation is

$$-iP\sigma_x\psi'+\frac{E_g}{2}\sigma_z\psi=0 .$$

Multiply by $i\sigma_x/P$, use $\sigma_x^2=1$, $\sigma_x\sigma_z=-i\sigma_y$ and $\kappa_F=E_g/2P$:

$$\psi'=-\kappa_F\sigma_y\psi
\quad\Rightarrow\quad
\psi(0)=\left(\cosh\kappa_Fd+\sigma_y\sinh\kappa_Fd\right)\psi(d).$$

Take model electrodes with the same $P$ but no gap. Their right-moving state is $(1,1)/\sqrt2$ and their left-moving state is $(1,-1)/\sqrt2$. Set $\psi(d)=t(1,1)/\sqrt2$. Since $\sigma_y(1,1)=-i(1,-1)$, the $\sinh$ term feeds only the reflected wave. The incident amplitude is $t\cosh\kappa_Fd$, and setting it to 1 gives

$$T=\frac{1}{\cosh^2\kappa_Fd}\simeq4e^{-S_F}\qquad(S_F\gg1).$$

For the single band, let the electrode have the same mass and wavenumber $q$. Matching $\psi$ and $\psi'$ to the outgoing wave at $x=d$ gives, inside the insulator,

$$\psi(x)=t\left[\cosh\kappa_P(d-x)-\frac{iq}{\kappa_P}\sinh\kappa_P(d-x)\right],$$

up to a phase in $t$. The incident amplitude at $x=0$ is

$$\frac12\left[\psi(0)+\frac{\psi'(0)}{iq}\right]
=t\left[\cosh\kappa_Pd+\frac i2\left(\frac{\kappa_P}{q}-\frac{q}{\kappa_P}\right)\sinh\kappa_Pd\right].$$

Choosing $q=\kappa_P$ removes the second term, and again $T=1/\cosh^2\kappa_Pd$. With these matched electrodes both prefactors are 4, so for thick barriers the ratio of transmissions comes from the exponents alone:

$$\frac{T_F}{T_P}\simeq e^{S_P-S_F}=\exp\left[\left(1-\frac1{\sqrt2}\right)S_P\right].$$

### Numbers for a thin oxide

Take $E_g=6.4$ eV, $\phi=3.2$ eV, $m=0.40\,m_0$ and $d=3.0$ nm, all rough values for thin amorphous Al2O3 with a near-midgap metal. Then $\hbar^2/2m=0.03810/0.40=0.09525$ eV nm², and

$$\kappa_P=\sqrt{\frac{3.2}{0.09525}}=5.80\ \text{nm}^{-1},\qquad
\kappa_F=\frac{5.80}{\sqrt2}=4.10\ \text{nm}^{-1}.$$

The exponents are $S_P=2(5.796)(3.0)=34.8$ and $S_F=2(4.099)(3.0)=24.6$. With matched electrodes the transmissions are $3\times10^{-15}$ and $8\times10^{-11}$. The two-band value is larger by about $e^{10.2}$, or $3\times10^4$. A modest factor in $\kappa$ has become more than four orders of magnitude in transmission. In the two-band model a thickness of $3.0\sqrt2=4.24$ nm is needed to reach the single-band exponent of the 3.0 nm film.

The ratio was also tested by integrating both wave equations numerically through slabs 3 nm and 4 nm thick. The formula for $\kappa_P$ was used only to set the wavenumber in the single-band electrodes; the decay constants were taken from the fall of $\ln T$ between the two thicknesses. Their ratio came out as 0.70711.

Away from midgap the factor changes. For $\phi=2.7$ eV, a rough barrier from an indium-gallium-zinc-oxide channel, the ratio is $\sqrt{1-2.7/6.4}=0.76$. Moving from 3.2 to 2.7 eV lowers $\kappa_P$ from 5.80 to 5.32 nm⁻¹, but $\kappa_F$ only from 4.10 to 4.05 nm⁻¹. This is the flat maximum at work.

### A heavy valence band

Now let the masses be $m_c$ and $m_v$. Put the energy zero at the valence edge and add a term $bk^2$ to the valence band:

$$H=\begin{pmatrix}E_g & Pk\\ Pk & bk^2\end{pmatrix}.$$

To order $k^2$, the coupling pushes the conduction band up by $P^2k^2/E_g$ and the valence band down by the same amount. Matching both masses requires

$$\frac{P^2}{E_g}=\frac{\hbar^2}{2m_c},\qquad
b-\frac{P^2}{E_g}=-\frac{\hbar^2}{2m_v}
\ \Rightarrow\
b=\frac{\hbar^2}{2m_c}\left(1-\frac{m_c}{m_v}\right).$$

At energy $E=E_g-\phi$ the determinant condition is $\phi(bk^2-E)=P^2k^2$. With $k^2=-\kappa^2$ it becomes

$$\phi b\kappa^2+\phi E=P^2\kappa^2
\quad\Rightarrow\quad
\kappa^2=\frac{\phi(E_g-\phi)}{P^2-b\phi}.$$

Inserting $P^2$ and $b$,

$$\kappa^2=\frac{2m_c}{\hbar^2}\,\frac{\phi(E_g-\phi)}{E_g-\phi(1-m_c/m_v)} .$$

At midgap the numerator of the second fraction is $E_g^2/4$ and its denominator is $(E_g/2)(1+m_c/m_v)$. Dividing by $\kappa_P^2=m_cE_g/\hbar^2$ leaves

$$\frac{\kappa}{\kappa_P}=\sqrt{\frac{m_v}{m_c+m_v}} .$$

Equal masses give $1/\sqrt2$. For $m_v\to\infty$ the factor $E_g-\phi$ cancels in the expression for $\kappa^2$, and $\kappa=\kappa_P$ at every energy in the gap. Within this model, then, the single-band parabola is the limit of an infinitely heavy valence band.

With $m_v=5m_c=2.0\,m_0$, an illustrative value, the ratio is $\sqrt{5/6}=0.913$. The exponent is 31.75, much nearer the single-band 34.8 than the symmetric two-band 24.6. So the $\sqrt2$ does not survive when the valence band that couples to the conduction band is heavy.

That condition matters. An oxide has several oxygen-$p$ valence bands, and along a given direction an $s$-like conduction band couples mainly to the $p$ state pointing along that direction, which forms the light-hole band. Add to the symmetric model a heavy band of mass $m_h$ that does not couple. The determinant factorises, the Franz root stays as it is, and the heavy band only adds a faster decay, $\kappa=\sqrt{2m_h(E_g-\phi)}/\hbar$, which is $\sqrt5\,\kappa_P$ at midgap for $m_h=5m_c$. The slowest decay then still has the ratio $1/\sqrt2$. The $m_v$ in the formula is therefore the mass of the coupled valence band, not the heavy-hole or density-of-states mass.

The two masses alone do not fix this ratio, however. The model above puts all the diagonal curvature in the valence band. If both bands are instead given the free-electron term $\hbar^2k^2/2m_0$, and $P$ is reduced to keep the same two masses, the decaying solution that joins the two band edges has a ratio of 0.870 and an exponent of 30.3. That model also has a propagating solution inside the gap at large $k$. It is an artefact of using a small-$k$ expansion too far from the band edges, and is discarded here.

### Equal masses are not quite sufficient

Part of the edge curvature may come from other bands and appear as diagonal $k^2$ terms. Keep both masses equal to $m$, and let a share $\alpha$ of the curvature be diagonal. With $A=\hbar^2/2m$, the diagonal terms are $\pm\alpha Ak^2$ and the coupling is reduced to $P^2=(1-\alpha)AE_g$. At midgap, with $y=A\kappa^2/E_g$, the determinant gives

$$\left(\tfrac12-\alpha y\right)^2=(1-\alpha)y
\quad\Rightarrow\quad
\alpha^2y^2-y+\tfrac14=0 .$$

The smaller root is the slower decay:

$$y=\frac{1-\sqrt{1-\alpha^2}}{2\alpha^2}.$$

Since $A\kappa_P^2=E_g/2$, the ratio is $\kappa/\kappa_P=\sqrt{2y}$. It tends to $1/\sqrt2$ as $\alpha\to0$ and equals 1 at $\alpha=1$, where the bands are uncoupled parabolas. For $\alpha=0.4$ it is 0.722, and the exponent is 25.1 instead of 24.6. Within this equal-mass family, the ratio is therefore exactly $1/\sqrt2$ only when all the curvature comes from the mutual coupling.

### Bias, image force, temperature and thickness

The following estimates return to the symmetric model, and each changes one thing at a time.

**Bias.** A drop of $V=0.3$ V across the film is a field of 1.0 MV/cm, against a rough breakdown field of 8 MV/cm. For an electron at the emitter's Fermi level the depth becomes $\phi-eVz$, with $z=x/d$. Let $u=eV/\phi=0.094$. Averaging $\kappa$ over the film gives, to leading order,

$$\frac{S_P(V)}{S_P}\simeq1-\frac u4,\qquad
\frac{S_F(V)}{S_F}=\int_0^1\sqrt{1-u^2z^2}\,dz\simeq1-\frac{u^2}{6}.$$

The full integrals lower $S_P$ by 0.83 and $S_F$ by 0.04. Through the exponents alone, the single-band transmission roughly doubles, while the two-band one rises by about 4%.

**Image force.** The classical image potential between two metal plates moves both band edges into the gap. With optical permittivity 3.0 the shift is 0.11 eV at the centre and larger near the plates. If the mass is held fixed, the energy stays at midgap and both exponents are multiplied by the same factor, 0.92. They fall by 2.7 and 1.9, and their ratio is unchanged. If the coupling $P$ is held fixed instead, the edge mass shrinks with the gap, and the two-band exponent falls by about 3. This is a rough size, because the classical potential diverges at the plates; $\kappa$ was set to zero where the shift exceeds the barrier.

**Temperature.** Averaging $e^{-S}$ over the thermal spread of energies at 300 K raises the single-band transmission by 3.4% and the two-band one by 0.3%.

**Thickness.** An error of 0.1 nm changes $S_P$ by 1.16 and $S_F$ by 0.82, which are factors of about 3 and 2 in transmission.

### What this means for a real film

The gap, barrier and mass above are rough values in the range used for amorphous Al2O3. The exponents grow in proportion to thickness, so in a film several times thicker than 3 nm direct tunnelling at low field is negligible in either model. Mirror symmetry of the bands is an assumption of the simplest model, and a real oxide need not obey it. If the coupled valence band has the illustrative mass $m_v=5m_c$, the exponent rises by 7.2 from the symmetric two-band value, which lowers the transmission by about $10^3$. The band-edge mass can matter just as much: the exponents scale as $\sqrt m$, so halving $m$ to $0.20\,m_0$ in the symmetric model lowers the two-band exponent by 7.2. Defects in the gap offer extra paths that can dominate the leakage. I have not calculated those, nor the prefactors of real electrodes, so the transmissions here are model values and not predictions of leakage current.

For your exercise, the symmetric model gives the requested $1/\sqrt2$. For your oxide, the expression with separate masses gives a first estimate if you know roughly the mass $m_v$ of the valence band that couples to the conduction band, although diagonal terms in both bands can shift it, as shown above. The symmetric two-band and single-band exponents bracket this unequal-mass model for any $m_v\ge m_c$, but they do not bracket a real oxide. The coupled band can be lighter than the conduction band even when heavy holes exist, and then the ratio falls below $1/\sqrt2$. Also, decay constants of 4 to 6 nm⁻¹ are comparable to an inverse lattice spacing, so every small-$k$ model here is used at the edge of its range. The numerical output below lists the main values used here.

## Table of computed values

```
INPUTS (rough typical or illustrative values)
gap = 6.4 eV
midgap barrier = 3.2 eV
band-edge mass = 0.40 m0
thickness = 3.0 nm
hbar^2/(2 m0) = 0.03810 eV nm^2
hbar^2/(2 m) = 0.09525 eV nm^2
coupling P = 0.7808 eV nm
MIDGAP RESULTS
single-band kappa = 5.796 1/nm
two-band kappa = 4.099 1/nm
kappa ratio from slab transmission = 0.70711
single-band exponent S = 34.78
two-band exponent S = 24.59
single-band transmission, matched leads = 3.15e-15
two-band transmission, matched leads = 8.36e-11
two-band/single-band transmission = 2.65e+04
two-band thickness for single-band S = 4.24 nm
apparent parabolic mass = 0.200 m0
AWAY FROM MIDGAP
channel barrier = 2.7 eV
single-band kappa there = 5.324 1/nm
two-band kappa there = 4.048 1/nm
kappa ratio there = 0.760
NEGLECTED EFFECTS, MIDGAP EXAMPLE
heavy valence mass = 2.0 m0
kappa ratio, heavy valence band = 0.913
exponent S, heavy valence band = 31.75
diagonal curvature share = 0.4
kappa ratio, diagonal share = 0.722
exponent S, diagonal share = 25.12
bias = 0.3 V
field = 1.0 MV/cm
rough breakdown field = 8 MV/cm
fall of single-band S by bias = 0.828
fall of two-band S by bias = 0.036
optical permittivity = 3.0
image shift of each edge at centre = 0.111 eV
image factor on both exponents = 0.923
fall of single-band S by image = 2.69
fall of two-band S by image = 1.90
temperature = 300 K
thermal energy kT = 0.0259 eV
thermal gain, single-band = 1.0343
thermal gain, two-band = 1.0027
thickness error = 0.1 nm
single-band S change = 1.16
two-band S change = 0.82
```
